# Differential virial theorem and the gradient of the Pauli potential

**Q.** The Pauli potential is a functional derivative of a kinetic energy. Why should a local mechanical balance determine its gradient? Begin with what you assume.

**A.** Hartree atomic units are used and repeated Greek indices are summed. The orbitals $\phi_i$, with occupations $f_i\ge 0$, are eigenfunctions of one real, local, multiplicative potential,
$$-\tfrac12\nabla^2\phi_i+v_s\phi_i=\varepsilon_i\phi_i .$$
Statements are made at points where $v_s$ is differentiable, which excludes the nuclei, and where the density is positive. The density and the kinetic tensor are
$$n=\sum_i f_i|\phi_i|^2,\qquad t_{\alpha\beta}=\tfrac12\sum_i f_i\,\mathrm{Re}\,(\partial_\alpha\phi_i^*\,\partial_\beta\phi_i).$$
The tensor is symmetric, and its trace $\tau=\tfrac12\sum_i f_i|\nabla\phi_i|^2$ integrates to $T_s$. Real orbitals suffice. If $\phi=a+ib$, the reality of the operator makes $a$ and $b$ eigenfunctions with the same $\varepsilon$, and $|\phi|^2=a^2+b^2$, $\mathrm{Re}(\partial_\alpha\phi^*\partial_\beta\phi)=\partial_\alpha a\,\partial_\beta a+\partial_\alpha b\,\partial_\beta b$. One complex orbital counts as two real ones, each with weight $f$. A vector potential makes the operator complex and removes this step.

**Q.** Each orbital has its own eigenvalue. How can a sum over orbitals give a relation for $v_s$ in which no eigenvalue appears?

**A.** Take first any smooth real function $\phi$. From $\nabla^2\phi^2=2\,\partial_\beta\phi\,\partial_\beta\phi+2\phi\nabla^2\phi$, one more derivative gives
$$\tfrac14\partial_\alpha\nabla^2\phi^2=\partial_\beta\phi\,\partial_\alpha\partial_\beta\phi+\tfrac12\partial_\alpha\phi\,\nabla^2\phi+\tfrac12\phi\,\partial_\alpha\nabla^2\phi .$$
The product rule also gives
$$\partial_\beta(\partial_\alpha\phi\,\partial_\beta\phi)=\partial_\beta\phi\,\partial_\alpha\partial_\beta\phi+\partial_\alpha\phi\,\nabla^2\phi .$$
The mixed second derivatives cancel in the difference:
$$\tfrac14\partial_\alpha\nabla^2\phi^2-\partial_\beta(\partial_\alpha\phi\,\partial_\beta\phi)=\tfrac12\left(\phi\,\partial_\alpha\nabla^2\phi-\partial_\alpha\phi\,\nabla^2\phi\right).\tag{1}$$
Now use $\nabla^2\phi=2(v_s-\varepsilon)\phi$, whose derivative is $\partial_\alpha\nabla^2\phi=2\phi\,\partial_\alpha v_s+2(v_s-\varepsilon)\partial_\alpha\phi$. The right side of (1) becomes
$$\phi^2\partial_\alpha v_s+(v_s-\varepsilon)\phi\,\partial_\alpha\phi-(v_s-\varepsilon)\phi\,\partial_\alpha\phi=\phi^2\,\partial_\alpha v_s .$$
The eigenvalue drops out orbital by orbital. Multiply by $f_i$ and sum. Because $v_s$ is common to all orbitals, $\partial_\alpha v_s$ leaves the sum, and $\sum_i f_i\partial_\alpha\phi_i\partial_\beta\phi_i=2t_{\alpha\beta}$, so
$$n\,\partial_\alpha v_s=\tfrac14\partial_\alpha\nabla^2 n-2\,\partial_\beta t_{\alpha\beta}.\tag{A}$$
This is the noninteracting differential virial theorem. The force density $-n\nabla v_s$ is balanced at each point by the divergence of the momentum flux $2t_{\alpha\beta}-\tfrac14\delta_{\alpha\beta}\nabla^2n$. The derivation used neither ground-state filling nor integer occupations nor normalization.

**Q.** Why "virial", and does the sign survive a case I know?

**A.** Multiply (A) by $x_\alpha$ and integrate over a bound system. The Laplacian term gives $-\tfrac34\int\nabla^2n=0$ by parts, and the tensor term gives $+2\int\delta_{\alpha\beta}t_{\alpha\beta}$, so $\int n\,\mathbf r\cdot\nabla v_s=2T_s$, the ordinary virial theorem. For the sign, approach a point nucleus in a spherical atom whose density has a power series in $r$. The left side is $nZ/r^2$. On the right, $\nabla^2n=n''+2n'/r$ has the derivative $n'''+2n''/r-2n'/r^2$, and the tensor term is at most of order $1/r$, as its spherical form below shows. The $r^{-2}$ terms require $Zn(0)=-n'(0)/2$, the Kato cusp condition.

**Q.** Define the Pauli potential, and show that it is what the energy functional calls for.

**A.** Define $v_P$ as the potential that must be added to $v_s$ for $\sqrt n$ to be an eigenfunction,
$$\left(-\tfrac12\nabla^2+v_s+v_P\right)\sqrt n=\mu\sqrt n,\qquad v_P=\mu-v_s+\frac{\nabla^2\sqrt n}{2\sqrt n},\tag{2}$$
with a constant $\mu$ fixed later. Vary $v_s$ at fixed $f_i$, with normalized orbitals and a perturbation that does not split a partly filled level. From $T_s=\sum_i f_i\varepsilon_i-\int v_sn$ and first-order perturbation theory, $\sum_i f_i\delta\varepsilon_i=\int n\,\delta v_s$, so $\delta T_s=-\int v_s\,\delta n$. The von Weizsäcker energy is $T_W=\tfrac12\int|\nabla\sqrt n|^2$; with $\delta\sqrt n=\delta n/(2\sqrt n)$ and an integration by parts, $\delta T_W=-\int\delta n\,\nabla^2\sqrt n/(2\sqrt n)$. For $T_P=T_s-T_W$,
$$\delta T_P=\int\left(-v_s+\frac{\nabla^2\sqrt n}{2\sqrt n}\right)\delta n=\int(v_P-\mu)\,\delta n=\int v_P\,\delta n ,$$
because $\int\delta n=0$. On these variations $v_P$ is $\delta T_P/\delta n$ up to a constant.

**Q.** How does (A), a statement about $v_s$, reach $v_P$?

**A.** Equation (2) is an eigenvalue equation for the single real function $\sqrt n$ in the local potential $v_s+v_P$, so (A) applies to it with weight one. Its density is $n$. Since $\partial_\alpha\sqrt n=\partial_\alpha n/(2\sqrt n)$, its tensor is
$$t^W_{\alpha\beta}=\tfrac12\partial_\alpha\sqrt n\,\partial_\beta\sqrt n=\frac{\partial_\alpha n\,\partial_\beta n}{8n},$$
and the theorem reads $n\,\partial_\alpha(v_s+v_P)=\tfrac14\partial_\alpha\nabla^2n-2\partial_\beta t^W_{\alpha\beta}$. Subtract (A). The two systems share the density, so the Laplacian terms cancel, and with $t^P=t-t^W$,
$$n\,\partial_\alpha v_P=2\,\partial_\beta t^P_{\alpha\beta}.\tag{B}$$
With the stress defined as $\sigma^P=-2t^P$, negative under compression, the Pauli force density is $-n\nabla v_P=\nabla\cdot\sigma^P$. The divergence gives $n\nabla v_P$, so the gradient itself is $\partial_\alpha v_P=(2/n)\,\partial_\beta t^P_{\alpha\beta}$, and an additive constant in $v_P$ stays open.

**Q.** Kinetic-energy densities are not unique. Does (B) depend on your choice?

**A.** Take the other natural tensor, $\tilde t_{\alpha\beta}=-\tfrac12\sum_i f_i\phi_i\partial_\alpha\partial_\beta\phi_i$. From $\partial_\alpha\partial_\beta\phi^2=2\partial_\alpha\phi\,\partial_\beta\phi+2\phi\,\partial_\alpha\partial_\beta\phi$ it equals $t_{\alpha\beta}-\tfrac14\partial_\alpha\partial_\beta n$. The same construction on $\sqrt n$ shifts $t^W$ by the same amount, so $t^P$ is unchanged by this choice. A divergence-free tensor can still be added to $t^P$ without changing (B): the equation fixes the divergence, and the orbitals fix the tensor.

**Q.** A difference of two positive tensors could have any sign. Is $2t^P$ a pressure?

**A.** Write $\partial_\alpha n=2\sum_i f_i\phi_i\partial_\alpha\phi_i$. Then
$$2n\,t^P_{\alpha\beta}=\sum_{ij}f_if_j\left(\phi_i^2\,\partial_\alpha\phi_j\partial_\beta\phi_j-\phi_i\partial_\alpha\phi_i\,\phi_j\partial_\beta\phi_j\right).$$
The terms $i=j$ vanish. For a pair $i<j$ the terms $(i,j)$ and $(j,i)$ add to $\phi_i^2\partial_\alpha\phi_j\partial_\beta\phi_j+\phi_j^2\partial_\alpha\phi_i\partial_\beta\phi_i-\phi_i\phi_j(\partial_\alpha\phi_i\partial_\beta\phi_j+\partial_\alpha\phi_j\partial_\beta\phi_i)$, which is the expanded product $W^{ij}_\alpha W^{ij}_\beta$:
$$t^P_{\alpha\beta}=\frac1{2n}\sum_{i<j}f_if_jW^{ij}_\alpha W^{ij}_\beta,\qquad \mathbf W^{ij}=\phi_i\nabla\phi_j-\phi_j\nabla\phi_i.\tag{3}$$
For any vector $\mathbf e$, $e_\alpha t^P_{\alpha\beta}e_\beta$ is a sum of squares with weights $f_if_j\ge0$, so $t^P$ is positive semidefinite. It vanishes for one real orbital, where (B) makes $v_P$ constant.

The simplest check is the uniform spin-unpolarized gas. There $n=k_F^3/3\pi^2$, $t^W=0$, the off-diagonal elements vanish by symmetry of the Fermi sphere, and $t_{xx}=2\int d^3k\,(2\pi)^{-3}k_x^2/2=k_F^5/30\pi^2=\tau/3$. If this tensor is used with a local $k_F(\mathbf r)$, which is the leading order in density gradients, (B) gives $n\,\partial_\alpha v_P=(k_F^4/3\pi^2)\,\partial_\alpha k_F=n\,\partial_\alpha(k_F^2/2)$. The result $v_P=k_F^2/2$ is the Thomas–Fermi potential, and $2t_{xx}=2\tau/3$ is the degeneracy pressure.

**Q.** A single complex orbital counts as two real ones, so (3) gives it a "Pauli" tensor. Is that not absurd?

**A.** It shows that $t^P$ holds the kinetic flux that the density alone does not account for, flow included. For $\phi=a+ib$ with $f=1$, $\mathbf W=a\nabla b-b\nabla a=\mathrm{Im}(\phi^*\nabla\phi)=\mathbf j$, so $t^P_{\alpha\beta}=j_\alpha j_\beta/2n$. Let $g=e^{-(x^2+y^2)/2-z^2}$, the ground state of the oscillator with frequencies $(1,1,2)$, and $\phi=(x+iy)g$. With $\rho^2=x^2+y^2$, $n=\rho^2g^2$ and $\mathbf j=g^2(x\,\mathbf e_y-y\,\mathbf e_x)$, so the velocity is $\mathbf u=\mathbf j/n=\mathbf e_\varphi/\rho$. Since $\nabla\cdot\mathbf j=a\nabla^2b-b\nabla^2a=0$ for equal energies,
$$2\partial_\beta t^P_{\alpha\beta}=\partial_\beta(u_\alpha j_\beta)=n\,(\mathbf u\cdot\nabla)u_\alpha ,$$
and $(\mathbf u\cdot\nabla)\mathbf u=\rho^{-3}\partial_\varphi\mathbf e_\varphi=-\mathbf e_\rho/\rho^3$. This integrates to the centrifugal potential $v_P=1/(2\rho^2)$, which agrees numerically with (2) for $\mu=\varepsilon$.

**Q.** What fixes the constant that (B) leaves open?

**A.** A scalar relation does. Multiply each orbital equation by $f_i\phi_i$ and use $-\tfrac12\phi\nabla^2\phi=\tfrac12|\nabla\phi|^2-\tfrac14\nabla^2\phi^2$; the sum is $\tau-\tfrac14\nabla^2n+v_sn=\sum_if_i\varepsilon_i\phi_i^2$. The same step on (2) gives $\tau_W-\tfrac14\nabla^2n+(v_s+v_P)n=\mu n$. With $\tau_P=\tau-\tau_W=t^P_{\alpha\alpha}$ the difference is
$$v_P=\frac{\tau_P}{n}+\sum_i\frac{f_i\phi_i^2}{n}\,(\mu-\varepsilon_i).\tag{4}$$
Choosing $\mu=\varepsilon_H$, the highest occupied energy, makes both terms nonnegative. Where one real highest orbital dominates, the ratios $\phi_i/\phi_H$ and their gradients decay; since $\mathbf W^{Hi}=\phi_H^2\nabla(\phi_i/\phi_H)$, both terms go to zero, and (B) can be integrated inward from $v_P(\infty)=0$.

The condition fails on a nodal surface of $\phi_H$ that reaches infinity. Occupy $g$ and $\sqrt2\,xg$ doubly; their energies differ by one hartree. With $s=1+2x^2$, $n=2g^2s$ and $\mathbf W=\sqrt2\,g^2\mathbf e_x$, so the one nonzero element is $t^P_{xx}=4\cdot2g^4/(2n)=2g^2/s$. Equation (4) gives $v_P=1/s^2+1/s$. For (B), $\partial_xg^2=-2xg^2$ and $\partial_xs=4x$ give $2\partial_xt^P_{xx}=4g^2(-2x/s-4x/s^2)$; division by $n$ yields $-4x/s^2-8x/s^3$, the derivative of $1/s+1/s^2$. Evaluated from (2), $v_P$ is $0.019992$ Ha at $(5,0,0)$, which is $1/51+1/51^2$, and $2.000000$ Ha at $(0,4,0)$; the formula gives that value on the whole plane $x=0$.

**Q.** A line integral needs a curl-free integrand. Nothing in the form of $n^{-1}\nabla\cdot t^P$ promises that.

**A.** The form does not; the common potential does, because (B) equates the field to a gradient. If orbital $i$ solves its equation in its own local potential $v_i$, the step after (1) gives $\phi_i^2\partial_\alpha v_i$, and the left side of (A) becomes $\sum_if_i\phi_i^2\partial_\alpha v_i$. With $v_B=\mu+\nabla^2\sqrt n/(2\sqrt n)$, the subtraction gives
$$\frac2n\,\partial_\beta t^P_{\alpha\beta}=\partial_\alpha v_B-\sum_i\frac{f_i\phi_i^2}{n}\,\partial_\alpha v_i .$$
The curl of the last term contains $\nabla(f_i\phi_i^2/n)\times\nabla v_i$ summed over $i$. The weights add to one, so their gradients add to zero, and the sum vanishes for equal $v_i$ but not in general. A nonlocal operator $\hat w$, such as Fock exchange, falls under this case for real orbitals away from their nodes, with $v_i=v+(\hat w\phi_i)/\phi_i$. For four eigenfunctions of the oscillator above with unequal weights, the largest curl component at four sample points is $5.9\times10^{-12}$ Ha/bohr², evaluated by finite differences and below the bound of $10^{-8}$ Ha/bohr² that the program asserts. For two orbitals taken from two different oscillators it is $2.57$ Ha/bohr², while the modified form of (A) still holds.

**Q.** What does (B) say after integration over all space?

**A.** For a bound system $t^P$ decays, and it is bounded at a nucleus because the orbital gradients are, so no surface terms remain. The net force $-\int n\,\partial_\alpha v_P$ is the integral of a divergence and vanishes. The torque is $-2\epsilon_{\gamma\mu\alpha}\int x_\mu\partial_\beta t^P_{\alpha\beta}=2\epsilon_{\gamma\beta\alpha}\int t^P_{\alpha\beta}=0$ by the symmetry of the tensor. The virial is $\int n\,x_\alpha\partial_\alpha v_P=-2\int t^P_{\alpha\alpha}=-2T_P$, and moving the gradient off a bounded $v_P$ gives
$$T_P=\tfrac12\int v_P\,(3n+\mathbf r\cdot\nabla n).\tag{5}$$
In the four-orbital model, whose density has no inversion symmetry, the $z$ components of force and torque, which symmetry does not remove, are $3.6\times10^{-16}$ and $3.8\times10^{-17}$ when evaluated with the derivative moved onto the density, as integrals of $v_P\,\partial_zn$ and $v_P(x\partial_yn-y\partial_xn)$, relative to the integrals of the absolute values of these integrands, and (5) holds to $1.5\times10^{-14}$ relative to $T_P$.

**Q.** For a spherical atom, may I replace the tensor by a third of its trace, as in the gas?

**A.** No. Spherical symmetry allows two independent elements, $t_{\alpha\beta}=t_\perp\delta_{\alpha\beta}+(t_r-t_\perp)\hat r_\alpha\hat r_\beta$. With $\nabla\cdot\hat{\mathbf r}=2/r$ and $(\hat{\mathbf r}\cdot\nabla)\hat{\mathbf r}=0$,
$$\partial_\beta t_{\alpha\beta}=\left[t_\perp'+(t_r-t_\perp)'+\frac2r(t_r-t_\perp)\right]\hat r_\alpha=\left[t_r'+\frac2r(t_r-t_\perp)\right]\hat r_\alpha .$$
Let a shell $R(r)Y_{lm}$ hold $f$ electrons, $f/(2l+1)$ in each real harmonic. The sum $\sum_mY_{lm}^2=(2l+1)/4\pi$ is constant. Its angular gradient vanishes, which removes the mixed radial–angular elements. Its angular Laplacian vanishes, which gives $\sum_m|\nabla_\Omega Y_{lm}|^2=l(l+1)(2l+1)/4\pi$, shared equally by the two tangential directions through symmetry about $\hat{\mathbf r}$. Summing over shells,
$$n=\sum\frac{fR^2}{4\pi},\qquad t_r=\sum\frac{fR'^2}{8\pi},\qquad t_\perp=\sum\frac{f\,l(l+1)R^2}{16\pi r^2}.$$
The tensor $t^W$ is radial with element $n'^2/8n$, so $t_r^P=t_r-n'^2/8n$ and $t^P_\perp=t_\perp$. The algebra of (3) applied to shells gives $t_r^P=\sum_{i<j}f_if_j(R_iR_j'-R_jR_i')^2/(32\pi^2n)$. Equation (B) becomes
$$n\,v_P'=2\,t_r^{P\prime}+\frac4r\,\Delta=\tfrac23\tau_P'+\tfrac43\Delta'+\frac4r\Delta,\qquad\Delta=t_r^P-t_\perp ,\tag{6}$$
where the second form uses $\tau_P=t^P_r+2t_\perp$, hence $t_r^P=\tau_P/3+2\Delta/3$. The isotropic guess $\tfrac23\tau_P'$ omits both $\Delta$ terms. With $s$ shells alone, $\Delta=\tau_P$.

Far out, where the highest shell with angular momentum $l$ dominates, the radial Pauli terms become exponentially small relative to $n$, and $t_\perp\to n\,l(l+1)/4r^2$. Then (6) gives $v_P'\to-l(l+1)/r^3$ and $v_P\to l(l+1)/2r^2$. For $l>0$ the isotropic guess gives $\tfrac13l(l+1)\,(n/r^2)'/n$, which falls as $r^{-2}$ because $n'/n$ tends to a constant. It has the wrong power.

**Q.** Show me (A) in a real atom, with the arithmetic.

**A.** Take boron, $1s^22s^22p^1$, with the $2p$ electron spread evenly over $m$ and spin, in nonrelativistic, spin-unpolarized, exchange-only LDA (Dirac–Slater, $v_x=-(3n/\pi)^{1/3}$) with a point nucleus. This level omits correlation, spin polarization, the asphericity of the open shell and relativity, and it keeps self-interaction. The theorems need a common local potential and nothing more, so they are tested in full, while the numbers belong to this model atom. The radial equations were solved by Chebyshev collocation in a box of 45 bohr; the solver reproduces hydrogenic levels, and $E=-24.050406$ Ha equals $-T_s$, as the exchange-only virial theorem requires. The energies are $\varepsilon_{1s}=-6.502185$, $\varepsilon_{2s}=-0.305377$ and $\mu=\varepsilon_{2p}=-0.100042$ Ha. Six decimals are kept to follow the cancellations.

At $r=1$ bohr, in atomic units, $R=0.230185,\,-0.582672,\,0.537537$ and $R'=-0.965064,\,-0.048277,\,-0.246027$ for $1s,2s,2p$. Then
$$n=\frac{0.105970+0.679013+0.288946}{4\pi}=0.085461,$$
$$t_r=\frac{1.862697+0.004661+0.060529}{8\pi}=0.076708,\qquad t_\perp=\frac{2(0.288946)}{16\pi}=0.011497 .$$
With $t_r'=-0.643319$, twice the divergence is $2(-0.643319)+4(0.076708-0.011497)=-1.02579$. The Laplacian term is $-0.781797$, and (A) predicts
$$v_s'=\frac{-0.781797+1.025793}{0.085461}=2.8551\ \text{Ha/bohr}.$$
The direct value uses Gauss's law with the enclosed charge $Q=2.285025$, and $v_x'=v_xn'/3n$ with $v_x=-0.433756$, $n'=-0.082804$:
$$v_s'=\frac{5-2.285025}{1^2}+\frac{(-0.433756)(-0.082804)}{3(0.085461)}=2.714975+0.14009=2.8551 .$$
Unrounded, both are $2.855066$. Between 0.1 and 12 bohr the largest discrepancy is $1.2\times10^{-10}$ relative to the summed magnitudes of the two terms on the right of (A), divided by $n$.

**Q.** And (B), against something that does not use the tensor?

**A.** At the same radius $t^W=0.082804^2/(8\times0.085461)=0.010029$, so $t_r^P=0.076708-0.010029=0.066679$, and $t_r^{P\prime}=-0.643319+0.054641=-0.588678$. The radial term of (6) is $2(-0.588678)/0.085461=-13.777$, the anisotropy term is $4(0.066679-0.011497)/0.085461=2.583$, and the sum is $-11.194$ Ha/bohr. The comparison is a finite-difference slope of $v_P$ from definition (2), which contains $v_s$ and $n$ and no tensor. In Ha/bohr:

| $r$/bohr | radial | anisotropy | sum | slope of (2) | isotropic |
|---|---|---|---|---|---|
| 0.2 | 0.4095 | 1.3103 | 1.7198 | 1.7198 | 0.0338 |
| 0.5 | −2.6801 | 12.1190 | 9.4389 | 9.4389 | −1.3058 |
| 1.0 | −13.7766 | 2.5828 | −11.1938 | −11.1938 | −5.1151 |
| 2.0 | −0.0047 | −0.0640 | −0.0687 | −0.0687 | −0.1112 |
| 4.0 | −0.0291 | −0.0059 | −0.0350 | −0.0350 | −0.0478 |
| 8.0 | −0.0121 | −0.0018 | −0.0140 | −0.0140 | −0.0175 |

The largest discrepancy over the range is $1.9\times10^{-10}$ on the same relative scale. The spherical reduction was tested separately, by differentiating the Cartesian tensor of the five orbitals at off-axis points. The isotropic guess has the wrong sign at 0.5 bohr, where $t_r^P=1.0459$ and $t_\perp=0.0569$ Ha/bohr³ and the anisotropy term carries the rise of $v_P$. At 2 bohr the order is reversed, $7.9\times10^{-5}$ against $8.6\times10^{-4}$, and the anisotropy term is negative.

**Q.** Does integrating this force give the potential itself?

**A.** Integrate (6) inward from $R_c=24$ bohr, starting from the asymptotic $1/R_c^2=0.001736$ Ha for $l=1$; there $r^3v_P'=-2.006$ Ha bohr², against the limit $-2$. At 1 bohr the result is $1.810848$ Ha. Equation (4) gives $\tau_P/n=(0.066679+2\times0.011497)/0.085461=1.04929$ and a gap term $(6.402143\times0.105970+0.205335\times0.679013)/1.073929=0.76156$, in total $1.810848$ Ha unrounded, or $49.28$ eV. At the six radii the two routes differ by about $10^{-6}$ Ha or less. At 8 bohr $v_P=0.0339$ Ha, about twice $1/r^2=0.0156$ Ha, so the asymptotic form has not been reached there.

Between 0.05 and 12 bohr the force changes sign once, at $r=0.626$ bohr, where $v_P$ has its maximum of $8.733$ Ha. The gap term in (4) is a weighted mean of the $\mu-\varepsilon_i$ and cannot exceed $\mu-\varepsilon_{1s}=6.402$ Ha, so at least $2.33$ Ha of the peak comes from $\tau_P/n$. At the nucleus the line integral gives $6.139$ Ha, below $\mu-\varepsilon_{1s}$. By (4), the $2s$ density at the nucleus lowers the weighted mean and $\tau_P/n$ raises the total; the net deficit of $0.263$ Ha shows that the first effect is the larger.

**Q.** Last doubt: is this $v_P$ tied to the energy $T_P$ in the atom too?

**A.** In two ways. From the kinetic densities, $T_P=24.050406-21.436557=2.613849$ Ha, or $71.13$ eV, and (5) with $v_P$ from (4) returns $2.613849$ Ha. For the functional derivative, the converged $v_s$ was perturbed by $\lambda e^{-(r-1)^2}$ with $\lambda$ in hartree, and the orbitals were recomputed at fixed occupations. The central difference $dT_P/d\lambda=-3.194918$ equals $\int v_P\,(dn/d\lambda)\,d^3r=-3.194918$ to the digits in the numerical output below.

## Numerical output

The Python program itself is not reproduced here. It printed:

```
oscillator w=(1,1,2): max curl of 2 div tP/n = 5.9e-12 Ha/bohr^2
oscillator: relative net force 3.6e-16, torque 3.8e-17, virial error 1.5e-14
two levels: v_P(0,4,0) = 2.000000 Ha, v_P(5,0,0) = 0.019992 Ha
orbital-dependent potentials: max curl = 2.5692 Ha/bohr^2
B atom: Z = 5, occupations 1s 2s 2p = 2 2 1, box 45 bohr, N = 150
eps_1s = -6.502185 Ha
eps_2s = -0.305377 Ha
eps_2p = -0.100042 Ha
E = -24.050406 Ha, T_s = 24.050406 Ha, T_W = 21.436557 Ha
T_P = 2.613849 Ha = 71.126 eV, from virial of v_P 2.613849 Ha
dT_P/dlam = -3.194918 Ha, int v_P dn/dlam = -3.194918 Ha (lam in Ha)
max relative error 0.1-12 bohr: virial theorem 1.2e-10, Pauli force 1.9e-10
--- at r = 1 bohr ---
R_1s = 0.230185 bohr^-3/2, R'_1s = -0.965064 bohr^-5/2
R_2s = -0.582672 bohr^-3/2, R'_2s = -0.048277 bohr^-5/2
R_2p = 0.537537 bohr^-3/2, R'_2p = -0.246027 bohr^-5/2
n = 0.085461 bohr^-3, n' = -0.082804 bohr^-4, n'' = 0.265690 bohr^-5
t_r = 0.076708, tW = 0.010029, t_r^P = 0.066679, t_perp = 0.011497 Ha/bohr^3
t_r' = -0.643319, tW' = -0.054641, t_r^P' = -0.588678 Ha/bohr^4
(lap n)'/4 = -0.781797, 2 div t = -1.025793 Ha/bohr^4
enclosed electrons Q = 2.285025, v_x = -0.433756 Ha, v_s = -1.735468 Ha
v_s' direct = 2.855066, from theorem = 2.855066 Ha/bohr
tau_P/n = 1.049289 Ha, energy-gap part = 0.761559 Ha
v_P = 1.810848 Ha = 49.276 eV
r/bohr  radial  anisotropy  sum  slope of v_P  isotropic guess (Ha/bohr)
 0.2    0.409496    1.310302    1.719798    1.719798    0.033823
 0.5   -2.680114   12.119025    9.438911    9.438911   -1.305797
 1.0  -13.776594    2.582829  -11.193765  -11.193765   -5.115130
 2.0   -0.004747   -0.063952   -0.068700   -0.068700   -0.111211
 4.0   -0.029099   -0.005901   -0.035000   -0.035000   -0.047805
 8.0   -0.012145   -0.001829   -0.013974   -0.013974   -0.017509
r/bohr  n/bohr^-3  t_r^P  t_perp (Ha/bohr^3)  v_P line  v_P orbital (Ha)
 0.2 1.0010e+01 8.3710e-01 1.8128e-01 6.289919 6.289920
 0.5 6.5288e-01 1.0459e+00 5.6859e-02 7.884160 7.884161
 1.0 8.5461e-02 6.6679e-02 1.1497e-02 1.810848 1.810848
 2.0 2.4446e-02 7.9015e-05 8.6069e-04 0.221766 0.221767
 4.0 9.4638e-04 9.5262e-06 1.5111e-05 0.142418 0.142419
 8.0 4.0920e-06 1.4520e-08 2.9485e-08 0.033913 0.033913
v_P(0) from line integral = 6.13869 Ha, mu - eps_1s = 6.40214 Ha
r^3 v_P' at 24 bohr = -2.00591 Ha bohr^2, tail term 1/Rc^2 = 0.001736 Ha
extrema of v_P between 0.05 and 12 bohr: 1
maximum at r = 0.6260 bohr, v_P = 8.73270 Ha
finished without a failed check
```
